# Odd and even diffraction satellites of 180° ferroelectric stripe domains: a program that tests the result

```python
"""Satellites of 180 degree ferroelectric stripe domains.

Result under test: stripes +P0 (fraction f of the period) and -P0 have
    |P_n| = 2 P0 |sin(pi n f)| / (pi |n|),   n != 0,
so equal widths give odd orders only. Unequal widths restore n = 2, while
orders with integer n*f remain absent. Two-level domains scatter into
satellites in proportion to these harmonics, also for large displacements.

Symbols: period = stripe period, q_n = 2 pi n / period, N = cells per period,
M = up cells per period, xi = tanh wall length, L = out-of-plane Bragg index.
Lengths are in nm and polarization is in uC/cm2.
"""
import numpy as np
from scipy.integrate import quad

# Rough typical PbTiO3 values and chosen stripe geometry
a_cell, c_cell = 0.39, 0.415
P0 = 75.0
N, M_equal, M_unequal = 24, 12, 14
period = N * a_cell
xi = 0.30
wall_strain = 0.01
jitter = a_cell
coherent_periods = 50

# Pb, Ti, apical O, and two equatorial O atoms, projected on the x-z plane
weights = np.array([82.0, 22.0, 8.0, 8.0, 8.0])
x_fraction = np.array([0.0, 0.5, 0.5, 0.5, 0.0])
z_fraction = np.array([0.0, 0.5, 0.0, 0.5, 0.5])
shift_z = np.array([0.045, 0.030, 0.0, 0.0, 0.0])
x_atoms = a_cell * (np.arange(N)[:, None] + x_fraction[None, :])


def stripe_formula(n, f):
    """Complex harmonic divided by P0."""
    if n == 0:
        return 2 * f - 1
    return 2 * np.sin(np.pi * n * f) * np.exp(-1j * np.pi * n * f) / (np.pi * n)


def stripe_quadrature(n, f):
    """Fourier integral from its definition, with the period set to one."""
    def real_part(x):
        return np.cos(2 * np.pi * n * x)

    def imag_part(x):
        return -np.sin(2 * np.pi * n * x)
    re = quad(real_part, 0, f)[0] - quad(real_part, f, 1)[0]
    im = quad(imag_part, 0, f)[0] - quad(imag_part, f, 1)[0]
    return re + 1j * im


def smooth_order(x, width):
    """Periodic tanh-wall profile with walls at x = 0 and x = width."""
    result = -np.ones_like(x)
    for k in range(-3, 5):
        result += np.tanh((x - k * period) / xi)
        result -= np.tanh((x - width - k * period) / xi)
    return result


def atomic_amplitude(n, L, order, displacement_x=0.0):
    """Explicit scattering sum over every atom in one stripe period."""
    qx, qz = 2 * np.pi * n / period, 2 * np.pi * L / c_cell
    z_atoms = c_cell * z_fraction + order * shift_z
    phase = qx * (x_atoms + displacement_x) + qz * z_atoms
    return np.sum(weights * np.exp(-1j * phase)) / N


def cell_factor(n, L, sign):
    """Structure factor of one uniformly polarized cell."""
    phase = 2 * np.pi * n * a_cell * x_fraction / period
    phase = phase + 2 * np.pi * L * (z_fraction + sign * shift_z / c_cell)
    return np.sum(weights * np.exp(-1j * phase))


def intensity_ratio(L, order, displacement_x=0.0):
    second = abs(atomic_amplitude(2, L, order, displacement_x))**2
    first = abs(atomic_amplitude(1, L, order, displacement_x))**2
    return second / first


# Harmonics from the integral against the closed form
for f in (0.5, M_unequal / N, 2 / 3, 0.75, 0.21):
    for n in range(-4, 9):
        assert abs(stripe_quadrature(n, f) - stripe_formula(n, f)) < 1e-9
    ratio = abs(stripe_quadrature(2, f) / stripe_quadrature(1, f))**2
    assert abs(ratio - np.cos(np.pi * f)**2) < 1e-9
    mean = stripe_quadrature(0, f).real
    assert abs(ratio - np.sin(np.pi * mean / 2)**2) < 1e-9
for n in (2, 4, 6, 8):
    assert abs(stripe_quadrature(n, 0.5)) < 1e-10
for f in (0.05, 0.25, 0.45, 0.49, 0.51, 0.75, 0.95):
    assert abs(stripe_quadrature(2, f)) > 0.01
assert abs(stripe_quadrature(4, 0.75)) < 1e-10
assert abs(stripe_quadrature(3, 2 / 3)) < 1e-10

# Half-period sign reversal and absence of even orders imply each other
rng = np.random.default_rng(31)
half = rng.normal(size=128)
spectrum = np.fft.fft(np.r_[half, -half]) / 256
assert np.max(abs(spectrum[::2])) < 1e-12
assert np.max(abs(spectrum[1::2])) > 0.01
grid = np.arange(256) / 256
odd_profile = sum(rng.normal() * np.cos(2 * np.pi * n * grid + rng.normal())
                  for n in (1, 3, 5, 7))
assert np.max(abs(odd_profile + np.roll(odd_profile, -128))) < 1e-11

# Smooth-wall harmonics from sampled profiles against the damping formula
fine_x = np.arange(8192) * period / 8192
damping = {}
for M in (M_equal, M_unequal):
    harmonics = np.fft.fft(smooth_order(fine_x, M * a_cell)) / len(fine_x)
    for n in range(1, 7):
        argument = np.pi**2 * n * xi / period
        damping[n] = argument / np.sinh(argument)
        expected = stripe_formula(n, M / N) * damping[n]
        assert abs(harmonics[n] - expected) < 1e-9
    if M == M_equal:
        assert np.max(abs(harmonics[2:12:2])) < 1e-11

# All-atom scattering from two-level domains against the factorized result
for M in (M_equal, M_unequal):
    signs = np.where(np.arange(N) < M, 1.0, -1.0)[:, None]
    for L in (1, 2, 3):
        for n in range(1, 7):
            B = (cell_factor(n, L, 1) - cell_factor(n, L, -1)) / 2
            S = 2 * np.sin(np.pi * n * M / N) / (N * np.sin(np.pi * n / N))
            S = S * np.exp(-1j * np.pi * n * (M - 1) / N)
            direct = atomic_amplitude(n, L, signs)
            assert abs(direct - B * S) < 1e-10
            if M == M_equal and n % 2 == 0:
                assert abs(direct) < 1e-10
signs = np.where(np.arange(N) < M_unequal, 1.0, -1.0)
lattice_fft = np.fft.fft(signs) / N
lattice_ratio = abs(lattice_fft[2] / lattice_fft[1])
f_unequal = M_unequal / N
expected = abs(np.cos(np.pi * f_unequal)) / np.cos(np.pi / N)
assert abs(lattice_ratio - expected) < 1e-12
sharp_ratio = intensity_ratio(1, signs[:, None])

# Finite walls: even satellites come from the part even in polarization
equal_order = smooth_order(x_atoms, M_equal * a_cell)
unequal_order = smooth_order(x_atoms, M_unequal * a_cell)
for L in (1, 2, 3):
    for n in (2, 4, 6):
        plus = atomic_amplitude(n, L, equal_order)
        minus = atomic_amplitude(n, L, -equal_order)
        assert abs(plus - minus) / 2 < 1e-10
        assert abs(plus + minus) / 2 > 1e-3
equal_ratios = [intensity_ratio(L, equal_order) for L in (1, 2, 3)]
unequal_ratios = [intensity_ratio(L, unequal_order) for L in (1, 2, 3)]
assert equal_ratios[0] < unequal_ratios[0]
assert equal_ratios[2] > equal_ratios[0]

# In-plane displacement caused by a localized strain at both walls
displacement = -4 * xi * wall_strain * x_atoms / period
for k in range(-3, 5):
    displacement += wall_strain * xi * np.tanh((x_atoms - k * period) / xi)
    displacement += wall_strain * xi * np.tanh(
        (x_atoms - M_equal * a_cell - k * period) / xi)
strained_ratio = intensity_ratio(1, equal_order, displacement)

# Random wall positions: integrate each stripe and average many samples
samples = 12000
ideal_walls = np.arange(2 * coherent_periods) * period / 2
walls = ideal_walls + rng.normal(0, jitter, (samples, len(ideal_walls)))
assert np.min(np.diff(walls, axis=1)) > 0
next_walls = np.c_[walls[:, 1:], walls[:, :1] + coherent_periods * period]
stripe_signs = (-1.0)**np.arange(2 * coherent_periods)
jitter_intensity = {}
for n in (1, 2):
    q = 2 * np.pi * n / period
    pieces = (np.exp(-1j * q * walls) - np.exp(-1j * q * next_walls)) / (1j * q)
    amplitudes = pieces @ stripe_signs / (coherent_periods * period)
    sampled = np.mean(abs(amplitudes)**2)
    loss = np.exp(-(q * jitter)**2)
    diffuse = 2 * (1 - loss) / (np.pi**2 * n**2 * coherent_periods)
    jitter_intensity[n] = abs(stripe_formula(n, 0.5))**2 * loss + diffuse
    # Five percent covers the sampling error of the second-order intensity
    assert abs(sampled / jitter_intensity[n] - 1) < 0.05
jitter_ratio = jitter_intensity[2] / jitter_intensity[1]

print("Rough PbTiO3 inputs and chosen geometry")
print(f"in-plane cell = {a_cell:.3f} nm; out-of-plane cell = {c_cell:.3f} nm")
print(f"P0 = {P0:.1f} uC/cm2; period = {N} cells = {period:.2f} nm")
print(f"Pb shift = {shift_z[0]:.3f} nm; Ti shift = {shift_z[1]:.3f} nm")
print(f"equal widths = {M_equal*a_cell:.2f} and {(N-M_equal)*a_cell:.2f} nm")
print(f"unequal widths = {M_unequal*a_cell:.2f} and "
      f"{(N-M_unequal)*a_cell:.2f} nm")
print(f"unequal up fraction f = {f_unequal:.5f} (dimensionless)")
print(f"unequal mean polarization = {P0*(2*f_unequal-1):.2f} uC/cm2")
print(f"first satellite q1 = {2*np.pi/period:.4f} 1/nm")
print("Sharp continuous stripes: harmonic magnitudes in uC/cm2")
for n in range(1, 7):
    equal_value = P0 * abs(stripe_quadrature(n, 0.5))
    unequal_value = P0 * abs(stripe_quadrature(n, f_unequal))
    print(f"n={n}: equal {equal_value:.3f}; unequal {unequal_value:.3f}")
simple_ratio = np.cos(np.pi * f_unequal)**2
print(f"unequal I2/I1, continuous polarization = {simple_ratio:.5f}")
print(f"unequal I2/I1, cell-sampled polarization = {lattice_ratio**2:.5f}")
print(f"unequal I2/I1, all atoms, sharp walls, L=1 = {sharp_ratio:.5f}")
print("Exceptions: harmonic magnitudes divided by P0")
print(f"f=3/4: n=2 {abs(stripe_quadrature(2, .75)):.5f}; "
      f"n=4 {abs(stripe_quadrature(4, .75)):.5f}")
print(f"f=2/3: n=2 {abs(stripe_quadrature(2, 2/3)):.5f}; "
      f"n=3 {abs(stripe_quadrature(3, 2/3)):.5f}")
print(f"Smooth walls: xi = {xi:.2f} nm")
print(f"wall damping: D1 = {damping[1]:.5f}; D2 = {damping[2]:.5f}")
print("All-atom I2/I1 with smooth walls (dimensionless)")
for L, equal_value, unequal_value in zip((1, 2, 3), equal_ratios, unequal_ratios):
    print(f"L={L}: equal {equal_value:.5f}; unequal {unequal_value:.5f}")
print("Majority fraction inferred by the simple rule, unequal stripes")
for L, value in zip((1, 2, 3), unequal_ratios):
    if value <= 1:
        inferred = 0.5 + np.arcsin(np.sqrt(value)) / np.pi
        print(f"L={L}: inferred f = {inferred:.5f}")
    else:
        print(f"L={L}: no solution because I2/I1 exceeds one")
print(f"wall-centre excess strain = {100*wall_strain:.1f} percent")
print(f"equal I2/I1 at L=1 with this strain = {strained_ratio:.5f}")
print(f"wall jitter = {jitter:.2f} nm; coherent periods = {coherent_periods}")
print(f"equal polarization I2/I1 from jitter = {jitter_ratio:.3e}")
print("PASS")
```

It prints:

```
Rough PbTiO3 inputs and chosen geometry
in-plane cell = 0.390 nm; out-of-plane cell = 0.415 nm
P0 = 75.0 uC/cm2; period = 24 cells = 9.36 nm
Pb shift = 0.045 nm; Ti shift = 0.030 nm
equal widths = 4.68 and 4.68 nm
unequal widths = 5.46 and 3.90 nm
unequal up fraction f = 0.58333 (dimensionless)
unequal mean polarization = 12.50 uC/cm2
first satellite q1 = 0.6713 1/nm
Sharp continuous stripes: harmonic magnitudes in uC/cm2
n=1: equal 47.746; unequal 46.120
n=2: equal 0.000; unequal 11.937
n=3: equal 15.915; unequal 11.254
n=4: equal 0.000; unequal 10.337
n=5: equal 9.549; unequal 2.472
n=6: equal 0.000; unequal 7.958
unequal I2/I1, continuous polarization = 0.06699
unequal I2/I1, cell-sampled polarization = 0.06815
unequal I2/I1, all atoms, sharp walls, L=1 = 0.06913
Exceptions: harmonic magnitudes divided by P0
f=3/4: n=2 0.31831; n=4 0.00000
f=2/3: n=2 0.27566; n=3 0.00000
Smooth walls: xi = 0.30 nm
wall damping: D1 = 0.98351; D2 = 0.93628
All-atom I2/I1 with smooth walls (dimensionless)
L=1: equal 0.00552; unequal 0.06559
L=2: equal 0.01966; unequal 0.07855
L=3: equal 0.11732; unequal 0.16244
Majority fraction inferred by the simple rule, unequal stripes
L=1: inferred f = 0.58244
L=2: inferred f = 0.59042
L=3: inferred f = 0.63204
wall-centre excess strain = 1.0 percent
equal I2/I1 at L=1 with this strain = 0.00527
wall jitter = 0.39 nm; coherent periods = 50
equal polarization I2/I1 from jitter = 6.415e-04
PASS
```
